# Emission Time Constant at the Peak of a Deep-Level Transient Signal: verification in Python

```python
"""Rate window of deep-level transient spectroscopy.
Result under test: with capacitance samples at t1 and t2 after the filling pulse,
the signal C(t2)-C(t1), scanned in temperature, peaks where the emission time
constant is tau = (t2-t1)/ln(t2/t1); for 1 ms and 2 ms this is 1.44 ms.
Symbols: Ea trap depth, sigma capture cross-section, Nd doping, Nt trap density,
W depletion width, a..b depth range in which traps empty, r = Nt/Nd,
f = (b^2-a^2)/W^2. SI units inside; energies in joules unless named _eV.
Silicon-like parameters are rough typical values."""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

q, kB, hbar, m0 = sc.e, sc.k, sc.hbar, sc.m_e
t1, t2 = 1e-3, 2e-3
Ea_eV, gap_eV = 0.40, 1.12
Ea = Ea_eV * q
sigma = 1e-15 * 1e-4
Nd, Nt = 1e15 * 1e6, 1e13 * 1e6
r = Nt / Nd
eps_rel = 11.7
eps = eps_rel * sc.epsilon_0
mass_dos, mass_th = 1.08, 0.27
area = 0.01 * 1e-4
V_reverse = 5.0
gate = 0.2e-3


def window_tau(ta, tb):
    return (tb - ta) / np.log(tb / ta)


def band_density(T):
    return 2 * (mass_dos * m0 * kB * T / (2 * np.pi * hbar**2))**1.5


def speed(T):
    return np.sqrt(8 * kB * T / (np.pi * mass_th * m0))


def rate(T):
    return sigma * speed(T) * band_density(T) * np.exp(-Ea / (kB * T))


def ideal(T, ta=t1, tb=t2, factor=1.0):
    e = factor * rate(T)
    return np.exp(-e * ta) - np.exp(-e * tb)


def peak_T(signal):
    res = minimize_scalar(lambda T: -signal(T), bounds=(150, 320),
                          method="bounded", options={"xatol": 1e-7})
    assert res.success
    return res.x


# Peak found by temperature scan, compared with the window formula
for ta, tb in [(1e-3, 2e-3), (1e-3, 5e-3), (1e-2, 2e-2)]:
    Tp = peak_T(lambda T: ideal(T, ta, tb))
    assert abs(1 / rate(Tp) / window_tau(ta, tb) - 1) < 1e-5
tau_w = window_tau(t1, t2)
T0 = peak_T(ideal)
tau_scan = 1 / rate(T0)
height = ideal(T0)
assert abs(height - 0.25) < 1e-9

# The signal rises below the window time constant and falls above it
taus = np.geomspace(0.05e-3, 100e-3, 2000)
steps = np.diff(np.exp(-t1 / taus) - np.exp(-t2 / taus))
assert np.all(steps[taus[1:] < tau_w] > 0)
assert np.all(steps[taus[:-1] > tau_w] < 0)

# Half-height points from the scan, compared with the roots of x - x^2 = 1/8
T_low = brentq(lambda T: ideal(T) - height / 2, 150, T0)
T_high = brentq(lambda T: ideal(T) - height / 2, T0, 320)
for T, x in [(T_low, (1 + np.sqrt(0.5)) / 2), (T_high, (1 - np.sqrt(0.5)) / 2)]:
    assert abs(1 / rate(T) / (-t1 / np.log(x)) - 1) < 1e-6

# Activation energy from the peaks of two windows
ta, tb = 10e-3, 20e-3
T_second = peak_T(lambda T: ideal(T, ta, tb))
tau_second = window_tau(ta, tb)
Ea_found = (np.log(tau_second * T_second**2 / (tau_w * T0**2))
            / (1 / (kB * T_second) - 1 / (kB * T0))) / q
assert abs(Ea_found - Ea_eV) < 1e-5


def geometry(T):
    """Depletion width, emptying range a..b, and total voltage,
    in the depletion approximation."""
    fermi_depth = kB * T * np.log(band_density(T) / Nd) / q
    V_built = gap_eV - fermi_depth
    def width(V):
        return np.sqrt(2 * eps * V / (q * Nd))
    W = width(V_built + V_reverse)
    edge = width(Ea_eV - fermi_depth)
    return W, width(V_built) - edge, W - edge, V_built + V_reverse


def amplitude(T):
    W, a, b, _ = geometry(T)
    return eps * area / W * r * (b**2 - a**2) / W**2 / 2


W, a, b, V_total = geometry(T0)
assert 0 < a < b < W
f = (b**2 - a**2) / W**2
C0 = eps * area / W

# Capacitance change from Poisson's equation at fixed voltage
def voltage_excess(w):
    def moment(u):
        return u * (1 - r * (a / W < u < b / W))
    return quad(moment, 0, w, points=[a / W, b / W])[0] - 0.5
w_filled = brentq(voltage_excess, 1.0, 1.1)
change = 1 / w_filled - 1
assert abs(change / (-r * f / 2) - 1) < 2 * r
assert abs((1 + r * f)**-0.5 - 1 / w_filled) < 1e-7

# Temperature-dependent amplitude, and the small-shift formula, without recapture.
# Recapture near b shifts tau the other way by more, to about 1.46 ms in all.
T_amp = peak_T(lambda T: ideal(T) * amplitude(T) / amplitude(T0))
tau_amp = 1 / rate(T_amp)
h = 0.01
slope = (np.log(amplitude(T0 + h) / amplitude(T0 - h))
         / np.log(rate(T0 - h) / rate(T0 + h)))
shift_amp = np.log(tau_amp / tau_w)
assert abs(shift_amp - slope / (2 * np.log(2)**2)) < 0.1 * abs(shift_amp)
assert abs(shift_amp) < 0.03

# Finite trap density in the full capacitance law, with a and b held fixed.
# In a junction b moves with the depletion edge, and tau at the peak then rises
# with Nt/Nd instead of falling.
def full_law(T, ratio):
    e = rate(T)
    return ((1 + ratio * f * np.exp(-e * t2))**-0.5
            - (1 + ratio * f * np.exp(-e * t1))**-0.5) / ratio
tau_r = 1 / rate(peak_T(lambda T: full_law(T, r)))
tau_10r = 1 / rate(peak_T(lambda T: full_law(T, 10 * r)))
assert abs(tau_r / tau_w - 1) < 0.01

# Finite gates: explicit average of the exponential over each gate
nodes, weights = np.polynomial.legendre.leggauss(12)
def gated(T):
    late = np.exp(-rate(T) * (t2 + gate * nodes / 2))
    early = np.exp(-rate(T) * (t1 + gate * nodes / 2))
    return np.sum(weights * (early - late)) / 2
tau_gate = 1 / rate(peak_T(gated))
shift_gate = np.log(tau_gate / tau_w)
pred_gate = -(gate / tau_w)**2 / 12 / (2 * np.log(2)**2)
assert abs(shift_gate - pred_gate) < 0.05 * abs(pred_gate)

# Semiclassical estimate of tunnelling through a triangular barrier.
# The barrier action that matters here is of order one or less, outside the range
# of this formula, so it greatly overstates the effect: the exact Airy density of
# states gives rate factors of only about 1.02 at a and 1.001 at b, and a peak
# shift of about 0.06 K.
def enhancement(F, T):
    F = np.atleast_1d(F)
    K = 4 / 3 * np.sqrt(2 * mass_th * m0) * (kB * T)**1.5 / (q * hbar * F)
    n = 600
    top = (Ea / (kB * T))**(1 / 3)
    y = (np.arange(n) + 0.5) * top / n
    integrand = 3 * y**2 * np.exp(y**3 - K[:, None] * y**4.5)
    return 1 + integrand.sum(axis=1) * top / n


F_max = 2 * V_total / W
def barrier_action(z):
    if z <= 0:
        return 0.0
    length = z * kB * T0 / (q * F_max)
    def momentum(s):
        return np.sqrt(2 * mass_th * m0 * z * kB * T0 * (1 - s))
    return 2 * length / hbar * quad(momentum, 0, 1)[0]
direct = 1 + quad(lambda z: np.exp(z - barrier_action(z)),
                  0, Ea / (kB * T0), epsabs=1e-8, epsrel=1e-7, limit=100)[0]
boost_max = enhancement(F_max, T0)[0]
assert abs(boost_max / direct - 1) < 1e-4

depth = a + (np.arange(200) + 0.5) * (b - a) / 200
depth_weight = depth / depth.sum()
local_field = F_max * (1 - depth / W)
def field_signal(T):
    e = rate(T) * enhancement(local_field, T)
    return np.sum(depth_weight * (np.exp(-e * t1) - np.exp(-e * t2)))
T_field = peak_T(field_signal)
local_boost = enhancement(local_field, T_field)
tau_field = 1 / (rate(T_field) * np.sum(depth_weight * local_boost))
assert T_field < T0
assert abs(tau_field / tau_w - 1) < 0.05

# A halved emission prefactor moves the temperature, not the time constant
T_half = peak_T(lambda T: ideal(T, factor=0.5))
tau_half = 1 / (0.5 * rate(T_half))
assert abs(tau_half / tau_w - 1) < 1e-5 and T_half > T0 + 1

hole_ratio = np.exp(-(gap_eV - 2 * Ea_eV) * q / (kB * T0))
capture_time = 1 / (sigma * speed(T0) * Nd)
midpoint = (t1 + t2) / 2
mid_signal = np.exp(-t1 / midpoint) - np.exp(-t2 / midpoint)
assert mid_signal < height


def show(label, value, unit="", fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("first sample time t1", t1 * 1e3, "ms")
show("second sample time t2", t2 * 1e3, "ms")
show("ln(t2/t1)", np.log(t2 / t1), "", ".5f")
show("tau at maximum, formula", tau_w * 1e3, "ms", ".4f")
show("tau at maximum, temperature scan", tau_scan * 1e3, "ms", ".4f")
show("emission rate at maximum", 1 / tau_w, "1/s", ".1f")
show("peak height S/DeltaC", height, "", ".4f")
show("midpoint of sample times", midpoint * 1e3, "ms")
show("S/DeltaC at midpoint tau", mid_signal, "", ".5f")
show("trap depth Ea", Ea_eV, "eV")
show("capture cross-section", sigma * 1e4, "cm2")
show("doping Nd", Nd * 1e-6, "cm^-3")
show("trap density Nt", Nt * 1e-6, "cm^-3")
show("relative permittivity", eps_rel)
show("band gap", gap_eV, "eV")
show("density-of-states mass", mass_dos, "m0")
show("thermal and tunnelling mass", mass_th, "m0")
show("diode area", area * 1e4, "cm2")
show("reverse bias", V_reverse, "V")
show("mean thermal speed at peak", speed(T0) * 100, "cm/s")
show("band density Nc at peak", band_density(T0) * 1e-6, "cm^-3")
show("peak temperature", T0, "K", ".2f")
show("lower half-height temperature", T_low, "K", ".2f")
show("upper half-height temperature", T_high, "K", ".2f")
show("tau at lower half-height", 1e3 / rate(T_low), "ms")
show("tau at upper half-height", 1e3 / rate(T_high), "ms")
show("tau for 10 ms and 20 ms window", tau_second * 1e3, "ms", ".3f")
show("peak temperature, that window", T_second, "K", ".2f")
show("Ea from the two peaks", Ea_found, "eV", ".4f")
show("total junction voltage", V_total, "V", ".3f")
show("depletion width W", W * 1e6, "um", ".3f")
show("emptying range start a", a * 1e6, "um", ".3f")
show("emptying range end b", b * 1e6, "um", ".3f")
show("depth factor f", f, "", ".3f")
show("capacitance C0", C0 * 1e12, "pF", ".2f")
show("transient amplitude DeltaC", amplitude(T0) * 1e15, "fF", ".1f")
show("peak signal S", amplitude(T0) * height * 1e15, "fF", ".1f")
show("tau at peak, amplitude varies with T, no recapture", tau_amp * 1e3, "ms", ".4f")
show("tau at peak, Nt/Nd as given, a and b fixed", tau_r * 1e3, "ms", ".4f")
show("tau at peak, Nt/Nd ten times larger, a and b fixed", tau_10r * 1e3, "ms", ".4f")
show("gate width", gate * 1e3, "ms")
show("tau at peak, finite gates", tau_gate * 1e3, "ms", ".4f")
show("maximum junction field", F_max / 100, "V/cm", ".3g")
show("semiclassical rate factor at that field (overstated)", boost_max, "", ".2f")
show("semiclassical rate factor at a (overstated)", local_boost[0], "", ".2f")
show("semiclassical rate factor at b (overstated)", local_boost[-1], "", ".2f")
show("peak temperature with semiclassical factors (shift overstated)", T_field, "K", ".2f")
show("in-field tau from mean rate", tau_field * 1e3, "ms", ".3f")
show("zero-field tau at that temperature", 1e3 / rate(T_field), "ms", ".3f")
show("peak temperature, prefactor halved", T_half, "K", ".2f")
show("tau at peak, prefactor halved", tau_half * 1e3, "ms", ".4f")
show("hole/electron emission, equal prefactors", hole_ratio, "", ".1e")
show("capture time at full electron density", capture_time * 1e9, "ns", ".3g")
show("Nd/Nc at peak", Nd / band_density(T0), "", ".1e")
print("done: every assertion held")
```

Output:

```
first sample time t1: 1 ms
second sample time t2: 2 ms
ln(t2/t1): 0.69315
tau at maximum, formula: 1.4427 ms
tau at maximum, temperature scan: 1.4427 ms
emission rate at maximum: 693.1 1/s
peak height S/DeltaC: 0.2500
midpoint of sample times: 1.5 ms
S/DeltaC at midpoint tau: 0.24982
trap depth Ea: 0.4 eV
capture cross-section: 1e-15 cm2
doping Nd: 1e+15 cm^-3
trap density Nt: 1e+13 cm^-3
relative permittivity: 11.7
band gap: 1.12 eV
density-of-states mass: 1.08 m0
thermal and tunnelling mass: 0.27 m0
diode area: 0.01 cm2
reverse bias: 5 V
mean thermal speed at peak: 1.82e+07 cm/s
band density Nc at peak: 1.912e+19 cm^-3
peak temperature: 231.70 K
lower half-height temperature: 217.11 K
upper half-height temperature: 242.91 K
tau at lower half-height: 6.315 ms
tau at upper half-height: 0.5205 ms
tau for 10 ms and 20 ms window: 14.427 ms
peak temperature, that window: 209.69 K
Ea from the two peaks: 0.4000 eV
total junction voltage: 5.923 V
depletion width W: 2.768 um
emptying range start a: 0.580 um
emptying range end b: 2.255 um
depth factor f: 0.620
capacitance C0: 37.43 pF
transient amplitude DeltaC: 116.0 fF
peak signal S: 29.0 fF
tau at peak, amplitude varies with T, no recapture: 1.4264 ms
tau at peak, Nt/Nd as given, a and b fixed: 1.4379 ms
tau at peak, Nt/Nd ten times larger, a and b fixed: 1.3969 ms
gate width: 0.2 ms
tau at peak, finite gates: 1.4403 ms
maximum junction field: 4.28e+04 V/cm
semiclassical rate factor at that field (overstated): 1.79
semiclassical rate factor at a (overstated): 1.64
semiclassical rate factor at b (overstated): 1.19
peak temperature with semiclassical factors (shift overstated): 228.42 K
in-field tau from mean rate: 1.442 ms
zero-field tau at that temperature: 1.979 ms
peak temperature, prefactor halved: 239.21 K
tau at peak, prefactor halved: 1.4427 ms
hole/electron emission, equal prefactors: 1.1e-07
capture time at full electron density: 54.9 ns
Nd/Nc at peak: 5.2e-05
done: every assertion held
```
